# The argon pressure for a nearly collisionless 5 mm sheath: test program

```python
# Result under test: the pressure at which a fraction P of ions crosses a
# sheath of thickness s without collision is p = k T ln(1/P) / (sigma s).
# T: gas temperature, sigma: total ion-atom cross section, k: Boltzmann constant.
# Sheath model used to size corrections: steady, no electrons, zero edge field,
# ions entering at the Bohm speed. Te: electron temperature in eV,
# V: sheath voltage, q: parameter running from 0 at the edge to q_wall.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import erf

k, e, eps0 = const.k, const.e, const.epsilon_0
mtorr = const.torr * 1e-3

# Posed values
P, s, T, sigma = 0.90, 5e-3, 300.0, 1e-18
# Illustrative values for a biased wafer in an argon plasma. E_ref, the energy
# at which the cross section equals sigma, is an assumed choice: it sets the size
# and sign of the correction for a cross section that falls with energy.
Te, V, E_side = 3.0, 300.0, 0.05
mass = 39.948 * const.atomic_mass
E_ref, power = 10.0, -0.1
T_hot, s_thick, p_etch, f_drive = 400.0, 6e-3, 10 * mtorr, 13.56e6


def pressure_for(fraction, thickness, temperature, area):
    return k * temperature * np.log(1 / fraction) / (area * thickness)


p = pressure_for(P, s, T, sigma)
n = p / (k * T)
mfp = 1 / (n * sigma)
p_linear = k * T * (1 - P) / (sigma * s)

# Sheath solution in parametric form
q_wall = np.sqrt(np.sqrt(1 + 2 * V / Te) - 1)
debye = s / (np.sqrt(2) * (q_wall + q_wall**3 / 3))
n_edge = eps0 * Te / (e * debye**2)
u_bohm = np.sqrt(e * Te / mass)
transit = np.sqrt(2) * debye * q_wall / u_bohm


def ion_energy(q):
    return 0.5 * Te * (1 + q**2) ** 2


def path_mean(f):
    total = quad(lambda q: f(ion_energy(q)) * (1 + q**2), 0, q_wall)[0]
    return total / (q_wall + q_wall**3 / 3)


def sigma_ratio(E):
    return (E / E_ref) ** power


def speed_factor(z):
    # mean relative speed / ion speed; z = ion speed / sqrt(2kT/M)
    return (1 + 0.5 / z**2) * erf(z) + np.exp(-z**2) / (z * np.sqrt(np.pi))


mean_ratio = path_mean(sigma_ratio)
p_falling = pressure_for(P, s, T, sigma * mean_ratio)
gas_factor = path_mean(lambda E: speed_factor(np.sqrt(E * e / (k * T))))
slant_factor = path_mean(lambda E: np.sqrt(1 + E_side / E))
angle = np.degrees(np.arctan(np.sqrt(E_side / ion_energy(q_wall))))

# Test 1: rays through randomly placed discs, each ray with its own gas
rng = np.random.default_rng(7)
rays, atoms = 60000, 400


def miss_fraction(pressure, area_at_depth):
    side = np.sqrt(atoms * k * T / (pressure * s))
    missed = 0
    for _ in range(60):
        shape = (rays // 60, atoms)
        y = (rng.random(shape) - 0.5) * side
        z = (rng.random(shape) - 0.5) * side
        depth = rng.random(shape) * s
        hit = np.pi * (y**2 + z**2) < area_at_depth(depth)
        missed += np.count_nonzero(~hit.any(axis=1))
    return missed / rays


def tolerance(expected):
    # four standard errors plus an allowance for the finite number of discs
    return 4 * np.sqrt(expected * (1 - expected) / rays) + 1e-3


mc_one = miss_fraction(p, lambda x: sigma)
mc_ten = miss_fraction(10 * p, lambda x: sigma)
assert abs(mc_one - P) < tolerance(P)
assert abs(mc_ten - P**10) < tolerance(P**10)

# Test 2: direct integration of Poisson's equation with ion flux conserved


def sheath_rhs(x, state):
    phi, field, time, ratio_sum = state
    speed = np.sqrt(u_bohm**2 + 2 * e * phi / mass)
    density = n_edge * u_bohm / speed
    energy = 0.5 * mass * speed**2 / e
    return [field, e * density / eps0, 1 / speed, sigma_ratio(energy)]


sol = solve_ivp(sheath_rhs, (0, s), [0, 0, 0, 0], method="DOP853",
                rtol=1e-10, atol=[1e-9, 1e-6, 1e-17, 1e-14],
                dense_output=True)
assert sol.success
assert abs(sol.y[0, -1] / V - 1) < 1e-6
assert abs(sol.y[2, -1] / transit - 1) < 1e-6
assert abs(sol.y[3, -1] / s / mean_ratio - 1) < 1e-6

# Test 3: discs whose area follows the ion energy at their depth
x_grid = np.linspace(0, s, 2001)
area_grid = sigma * sigma_ratio(0.5 * Te + sol.sol(x_grid)[0])
mc_falling = miss_fraction(10 * p_falling,
                           lambda x: np.interp(x, x_grid, area_grid))
assert abs(mc_falling - P**10) < tolerance(P**10)

# Test 4: mean relative speed by quadrature over the Maxwell distribution
for z in (1.0, 3.0):
    mean_speed = dblquad(
        lambda mu, c: 2 / np.sqrt(np.pi) * c**2 * np.exp(-c**2)
        * np.sqrt(max(z**2 + c**2 - 2 * z * c * mu, 0.0)),
        0, 8, -1, 1, epsabs=1e-8, epsrel=1e-8)[0]
    assert abs(mean_speed / z / speed_factor(z) - 1) < 1e-5

print("INPUTS")
print(f"collisionless fraction P        {P:.2f}")
print(f"sheath thickness                {s*1e3:.1f} mm")
print(f"gas temperature                 {T:.0f} K")
print(f"total cross section             {sigma:.1e} m^2")
print("MAIN ESTIMATE")
print(f"ln(1/P), mean collision number  {np.log(1/P):.5f}")
print(f"gas density                     {n:.3e} m^-3")
print(f"mean free path                  {mfp*1e3:.1f} mm")
print(f"pressure                        {p:.4f} Pa")
print(f"pressure                        {p/mtorr:.3f} mTorr")
print(f"pressure with ln(1/P) ~ 1-P     {p_linear:.4f} Pa")
print(f"shortcut error                  {100*(p_linear/p-1):.1f} %")
print(f"fraction at ten times pressure  {P**10:.4f}")
print(f"random discs, at pressure       {mc_one:.4f}")
print(f"random discs, ten times         {mc_ten:.4f}")
print(f"comparison pressure             {p_etch/mtorr:.1f} mTorr")
print(f"fraction at that pressure       {np.exp(-p_etch*sigma*s/(k*T)):.3f}")
print("SHEATH SETTING (illustrative values)")
print(f"electron temperature            {Te:.1f} eV")
print(f"sheath voltage                  {V:.0f} V")
print(f"ion energy at edge              {ion_energy(0):.2f} eV")
print(f"ion energy at wall              {ion_energy(q_wall):.1f} eV")
print(f"q at wall                       {q_wall:.3f}")
print(f"Debye length at edge            {debye*1e3:.3f} mm")
print(f"plasma density at edge          {n_edge:.2e} m^-3")
print(f"ionized fraction                {n_edge/n:.1e}")
print(f"Bohm speed                      {u_bohm:.0f} m/s")
print(f"transit time                    {transit*1e6:.3f} us")
print(f"drive frequency                 {f_drive/1e6:.2f} MHz")
print(f"drive periods per transit       {transit*f_drive:.1f}")
print("NEGLECTED EFFECTS, ONE AT A TIME")
print(f"cross-section power of energy   {power:.1f}")
print(f"energy where sigma = input      {E_ref:.0f} eV")
print(f"path mean of sigma / input      {mean_ratio:.3f}")
print(f"pressure, falling sigma         {p_falling:.4f} Pa")
print(f"random discs, falling, 10 times {mc_falling:.4f}")
print(f"gas motion: extra collisions    {100*(gas_factor-1):.2f} %")
print(f"transverse ion energy           {E_side:.2f} eV")
print(f"slanted path: extra length      {100*(slant_factor-1):.2f} %")
print(f"ion angle at wall               {angle:.2f} degrees")
print(f"hot gas temperature             {T_hot:.0f} K")
print(f"pressure, hot gas               {pressure_for(P,s,T_hot,sigma):.4f} Pa")
print(f"thicker sheath                  {s_thick*1e3:.1f} mm")
print(f"pressure, thicker sheath        {pressure_for(P,s_thick,T,sigma):.4f} Pa")
print("checks complete")
```

It prints:

```
INPUTS
collisionless fraction P        0.90
sheath thickness                5.0 mm
gas temperature                 300 K
total cross section             1.0e-18 m^2
MAIN ESTIMATE
ln(1/P), mean collision number  0.10536
gas density                     2.107e+19 m^-3
mean free path                  47.5 mm
pressure                        0.0873 Pa
pressure                        0.655 mTorr
pressure with ln(1/P) ~ 1-P     0.0828 Pa
shortcut error                  -5.1 %
fraction at ten times pressure  0.3487
random discs, at pressure       0.8998
random discs, ten times         0.3462
comparison pressure             10.0 mTorr
fraction at that pressure       0.200
SHEATH SETTING (illustrative values)
electron temperature            3.0 eV
sheath voltage                  300 V
ion energy at edge              1.50 eV
ion energy at wall              301.5 eV
q at wall                       3.630
Debye length at edge            0.181 mm
plasma density at edge          5.08e+15 m^-3
ionized fraction                2.4e-04
Bohm speed                      2692 m/s
transit time                    0.344 us
drive frequency                 13.56 MHz
drive periods per transit       4.7
NEGLECTED EFFECTS, ONE AT A TIME
cross-section power of energy   -0.1
energy where sigma = input      10 eV
path mean of sigma / input      0.826
pressure, falling sigma         0.1057 Pa
random discs, falling, 10 times 0.3481
gas motion: extra collisions    0.06 %
transverse ion energy           0.05 eV
slanted path: extra length      0.11 %
ion angle at wall               0.74 degrees
hot gas temperature             400 K
pressure, hot gas               0.1164 Pa
thicker sheath                  6.0 mm
pressure, thicker sheath        0.0727 Pa
checks complete
```
